# Gate-dielectric lifetime under sinusoidal voltage ripple: a numerical check

```python
"""Lifetime of a gate dielectric under sinusoidal voltage ripple.

Result under test: if the constant-voltage life is
    tau(V) = tau0 * exp(-gamma * (V - V0))
and damage adds at the rate 1/tau(V(t)) until it reaches 1, then for
    V(t) = V0 + a*sin(omega*t + phi)
the life is tau0/I0(z), z = gamma*a, to within one ripple period.
I0 is the modified Bessel function of order zero; a is zero-to-peak.
"""
from math import comb, exp, factorial, log, log1p, expm1, pi, sin, sqrt
import numpy as np
from scipy.constants import k as k_B, e as q_e, epsilon_0, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def cycle_mean(function):
    """Average of a function of phase over one full cycle."""
    value, _ = quad(function, 0, 2 * pi, epsabs=0, epsrel=1e-11, limit=300)
    return value / (2 * pi)


def bessel_series(z):
    """Power series of I0, summed for moderate z."""
    return sum((z / 2) ** (2 * k) / factorial(k) ** 2 for k in range(60))


# Cycle average against the series, and the moments of the sine
for z in (0.2, 1.0, 1.6, 4.0, 9.0):
    average = cycle_mean(lambda th: exp(z * sin(th)))
    assert abs(average / bessel_series(z) - 1) < 1e-9
    assert average > 1
for k in range(1, 7):
    moment = cycle_mean(lambda th: sin(th) ** (2 * k))
    assert abs(moment - factorial(2 * k) / (4**k * factorial(k) ** 2)) < 1e-10

# Small- and large-ripple limits of the cycle average
z = 0.2
small = cycle_mean(lambda th: exp(z * sin(th)))
assert abs((small - 1 - z**2 / 4) / z**4 - 1 / 64) < 1e-4
z = 50.0
scaled = cycle_mean(lambda th: exp(z * (sin(th) - 1)))
# The next term of the large-z expansion is of relative size 1/(8z)
assert abs(scaled * sqrt(2 * pi * z) - 1) < 1.2 / (8 * z)


def failure_time(tau_dc, z, phase):
    """Life in periods, by root search on the damage integral."""
    def damage_minus_one(t):
        whole = int(t)
        edges = list(range(whole + 1)) + [t]
        total = 0.0
        for left, right in zip(edges[:-1], edges[1:]):
            total += quad(lambda s: exp(z * sin(2 * pi * s + phase)),
                          left, right, epsabs=1e-11)[0]
        return total / tau_dc - 1
    upper = tau_dc * exp(z) + 1
    return brentq(damage_minus_one, 0, upper, xtol=1e-10)


largest_gap = 0.0
for tau_dc in (0.8, 3.7, 12.3):
    for phase in (0.0, 1.4, 3.5, 5.0):
        gap = abs(failure_time(tau_dc, 1.6, phase)
                  - tau_dc / bessel_series(1.6))
        largest_gap = max(largest_gap, gap)
        assert gap < 1
assert largest_gap > 0.01  # partial cycles do matter for short lives
for phase in (0.0, 2.0):
    assert abs(failure_time(5 * bessel_series(1.6), 1.6, phase) - 5) < 1e-7

# Weibull lives: carry the failed fraction from one voltage to the next
shape = 1.3
periods, steps, tau_dc, z = 12, 200, 20.0, 1.6
failed = 0.0
for i in range(periods * steps):
    scale = tau_dc * exp(-z * sin(2 * pi * (i + 0.5) / steps))
    age = scale * (-log1p(-failed)) ** (1 / shape)
    failed = -expm1(-(((age + 1 / steps) / scale) ** shape))
predicted = -expm1(-((periods * bessel_series(z) / tau_dc) ** shape))
assert abs(failed - predicted) < 1e-8


def trap_gain(s, x):
    """Net ripple amplitude per applied amplitude; x = omega*trap time."""
    return sqrt(((1 - s) ** 2 + x**2) / (1 + x**2))


# Lagging trapped charge: integrate its relaxation equation directly
for x in (0.3, 1.0, 3.0):
    s = 0.1
    last = 2 * pi * (15 + np.arange(400) / 400)
    run = solve_ivp(lambda th, u: (s * np.sin(th) - u) / x, (0, 32 * pi),
                    [0.0], t_eval=last, rtol=1e-9, atol=1e-11)
    net = np.sin(last) - run.y[0]
    amplitude = 2 * abs(np.mean(net * np.exp(-1j * last)))
    assert abs(amplitude - trap_gain(s, x)) < 1e-6

# Worked example: round model parameters
V0, a, gamma = 2.0, 0.10, 16.0          # V, V, 1/V
tau0, frequency = 1.0e4, 100.0          # s, Hz
T_kelvin = 125.0 + zero_Celsius
z = gamma * a
factor = cycle_mean(lambda th: exp(z * sin(th)))
life = tau0 / factor
shift = log(bessel_series(z)) / gamma
# Constant voltage with the same life, by root search on the life law
same_life = brentq(lambda V: tau0 * exp(-gamma * (V - V0)) - life,
                   V0, V0 + a, xtol=1e-13)
assert abs(same_life - V0 - shift) < 1e-9
upper_share = quad(lambda th: exp(z * sin(th)), 0, pi)[0] / (2 * pi * factor)
V_rms = sqrt(cycle_mean(lambda th: (V0 + a * sin(th)) ** 2))
life_rms = tau0 * exp(-gamma * (V_rms - V0))
life_peak = tau0 * exp(-z)
assert life_peak < life < life_rms < tau0
one_percent_dc = tau0 * (-log1p(-0.01)) ** (1 / shape)
z_budget = brentq(lambda y: bessel_series(y) - 1 / 0.9, 0, 3)
a_budget = z_budget / gamma
assert abs(1 / cycle_mean(lambda th: exp(gamma * a_budget * sin(th)))
           - 0.9) < 1e-9

# Power-law life with the same logarithmic slope at V0
n = round(gamma * V0)
r = a / V0
power_factor = cycle_mean(lambda th: (1 + r * sin(th)) ** n)
power_sum = sum(comb(n, 2 * k) * r ** (2 * k) * comb(2 * k, k) / 4**k
                for k in range(n // 2 + 1))
assert abs(power_factor / power_sum - 1) < 1e-10

# Other neglected effects, with rough inputs
screen = 0.10                           # share screened by settled traps
trap_factor = bessel_series(z / (1 - screen))
gamma_high = bessel_series(1.1 * z)
gamma_low = bessel_series(0.9 * z)
area_um2, leakage, R_series = 10.0, 10.0, 1.0e3   # um2, A/cm2, ohm
current = leakage * area_um2 * 1e-8     # A
drop = current * R_series               # V
drop_effect = exp(gamma * drop) - 1
kappa = 100.0                           # W/(m K), hot silicon
radius = sqrt(area_um2 * 1e-12 / pi)
heating = current * V0 / (2 * pi * kappa * radius)
E_act = 0.6                             # eV
per_kelvin = E_act * q_e / (k_B * T_kelvin**2)
t_ox, t_hk, k_ox, k_hk = 1.0, 3.0, 3.9, 20.0      # nm, nm, -, -
# Equal displacement in both layers and fixed total voltage
fields = np.linalg.solve([[k_ox, -k_hk], [t_ox, t_hk]], [0, V0 + a])
E_ox, E_hk = fields * 10                # V/nm to MV/cm
eot = t_ox + t_hk * k_ox / k_hk
assert abs(E_ox - 10 * (V0 + a) / eot) < 1e-9
E_limit = 15.0                          # MV/cm
capacitance = epsilon_0 * k_ox * area_um2 * 1e-12 / (eot * 1e-9)
omega_RC = 2 * pi * frequency * R_series * capacitance

print(f"mean voltage V0 = {V0:.2f} V")
print(f"ripple amplitude a (zero-to-peak) = {a:.2f} V")
print(f"voltage acceleration gamma = {gamma:.1f} 1/V")
print(f"constant-voltage life tau0 = {tau0:.0f} s")
print(f"ripple frequency = {frequency:.0f} Hz")
print(f"ripple period = {1 / frequency:.3f} s")
print(f"temperature = {T_kelvin:.2f} K")
print(f"z = gamma*a = {z:.3f}")
for k in range(5):
    print(f"series term k={k}: {(z / 2)**(2 * k) / factorial(k)**2:.6f}")
print(f"I0(z) by quadrature = {factor:.5f}")
print(f"life with ripple = {life:.1f} s = {life / 3600:.3f} h")
print(f"life lost = {100 * (1 - life / tau0):.2f} %")
print(f"one period / life = {1 / frequency / life:.2e}")
print(f"small-ripple estimate 1+z^2/4 = {1 + z**2 / 4:.4f}")
print(f"large-ripple estimate of I0 = {exp(z) / sqrt(2 * pi * z):.4f}")
print(f"equivalent constant-voltage shift = {1000 * shift:.2f} mV")
print(f"damage share of upper half-cycle = {100 * upper_share:.2f} %")
print(f"rms voltage = {V_rms:.5f} V")
print(f"life from rms voltage = {life_rms:.0f} s")
print(f"life from peak voltage = {life_peak:.0f} s")
print(f"Weibull shape = {shape:.1f}")
print(f"1% life, no ripple = {one_percent_dc:.1f} s")
print(f"1% life, with ripple = {one_percent_dc / factor:.1f} s")
print(f"ripple amplitude costing 10% of life = {1000 * a_budget:.2f} mV")
print(f"largest partial-cycle gap in tests = {largest_gap:.3f} periods")
print(f"power-law exponent n = {n}")
print(f"power-law lifetime factor = {power_factor:.4f}")
print(f"power law vs I0 = {100 * (power_factor / factor - 1):+.2f} %")
print(f"trap-screened share s (rough) = {screen:.2f}")
print(f"factor if traps cannot follow = {trap_factor:.4f}")
print(f"unfollowing traps vs I0 = {100 * (trap_factor / factor - 1):+.2f} %")
print(f"factor for gamma -10%, +10% = {gamma_low:.4f}, {gamma_high:.4f}")
print(f"area = {area_um2:.0f} um2, leakage (assumed) = {leakage:.0f} A/cm2")
print(f"series resistance = {R_series:.0f} ohm, drop = {1000 * drop:.2f} mV")
print(f"life change from series drop = {100 * drop_effect:.2f} %")
print(f"silicon heat conductivity (rough) = {kappa:.0f} W/(m K)")
print(f"self-heating = {1000 * heating:.2f} mK")
print(f"activation energy (rough) = {E_act:.1f} eV")
print(f"life change per kelvin = {100 * per_kelvin:.2f} %")
print(f"oxide: {t_ox:.1f} nm, k={k_ox}; high-k: {t_hk:.1f} nm, k={k_hk}")
print(f"equivalent oxide thickness = {eot:.3f} nm")
print(f"peak field, oxide = {E_ox:.2f} MV/cm, high-k = {E_hk:.2f} MV/cm")
print(f"assumed upper field limit = {E_limit:.0f} MV/cm")
print(f"gate capacitance = {capacitance * 1e12:.3f} pF")
print(f"omega*R*C = {omega_RC:.2e}")
assert E_ox < E_limit and omega_RC < 1e-3
assert 1 / frequency / life < 1e-4
print("checks complete")
```

Printed output:

```
mean voltage V0 = 2.00 V
ripple amplitude a (zero-to-peak) = 0.10 V
voltage acceleration gamma = 16.0 1/V
constant-voltage life tau0 = 10000 s
ripple frequency = 100 Hz
ripple period = 0.010 s
temperature = 398.15 K
z = gamma*a = 1.600
series term k=0: 1.000000
series term k=1: 0.640000
series term k=2: 0.102400
series term k=3: 0.007282
series term k=4: 0.000291
I0(z) by quadrature = 1.74998
life with ripple = 5714.3 s = 1.587 h
life lost = 42.86 %
one period / life = 1.75e-06
small-ripple estimate 1+z^2/4 = 1.6400
large-ripple estimate of I0 = 1.5621
equivalent constant-voltage shift = 34.98 mV
damage share of upper half-cycle = 88.27 %
rms voltage = 2.00125 V
life from rms voltage = 9802 s
life from peak voltage = 2019 s
Weibull shape = 1.3
1% life, no ripple = 290.5 s
1% life, with ripple = 166.0 s
ripple amplitude costing 10% of life = 41.11 mV
largest partial-cycle gap in tests = 0.361 periods
power-law exponent n = 32
power-law lifetime factor = 1.7088
power law vs I0 = -2.35 %
trap-screened share s (rough) = 0.10
factor if traps cannot follow = 1.9606
unfollowing traps vs I0 = +12.04 %
factor for gamma -10%, +10% = 1.5896, 1.9379
area = 10 um2, leakage (assumed) = 10 A/cm2
series resistance = 1000 ohm, drop = 1.00 mV
life change from series drop = 1.61 %
silicon heat conductivity (rough) = 100 W/(m K)
self-heating = 1.78 mK
activation energy (rough) = 0.6 eV
life change per kelvin = 4.39 %
oxide: 1.0 nm, k=3.9; high-k: 3.0 nm, k=20.0
equivalent oxide thickness = 1.585 nm
peak field, oxide = 13.25 MV/cm, high-k = 2.58 MV/cm
assumed upper field limit = 15 MV/cm
gate capacitance = 0.218 pF
omega*R*C = 1.37e-07
checks complete
```
